# Why a product of transfer matrices fails on a long strip

The transmission of a strip of length $L$ with a uniform potential (constant along and across the strip), computed by multiplying transfer matrices on the sites of a grid in arithmetic of unit roundoff $u$, has, as long as the error is small, a relative error

$$\delta \simeq C\,u\,e^{(\kappa_{\max}-\kappa_{\min})L}.$$

Here $\kappa_{\max}$ and $\kappa_{\min}$ are the largest and smallest evanescent decay constants in the strip, $\kappa_{\min}=0$ if a mode propagates, and $C$ is a prefactor without exponential dependence on $L$. The error reaches a tolerance $\tau$ at

$$L(\tau)=\frac{\ln(\tau/u)-\ln C}{\kappa_{\max}-\kappa_{\min}},\qquad L^*=\frac{\ln(1/u)}{\kappa_{\max}-\kappa_{\min}},$$

where $L^*$, obtained with $\tau=C=1$, is the scale at which nothing is left. In such a uniform strip, growth as $e^{\kappa L}$ is by itself harmless until overflow; the loss needs a spread of growth rates and a basis in which the modes share stored numbers. A potential that varies along the strip can cost digits even with a single mode, for example at a narrow resonance between two barriers; that loss grows exponentially with the barrier thickness and the recursion below suffers it about equally, so it is not a fault of the product alone. The Green-function recursion shows no exponential error growth (derived below for the clean strip, found numerically for a barrier and for one disordered sample), but its quantities are guaranteed bounded only at complex energy; at real energy it degrades when a truncated part of the system has a bound state near $E$, and at a narrow resonance.

## The model

An electron of mass $m$ moves in two dimensions, discretized on a square grid of spacing $a$. The three-point second difference turns $-\hbar^2\nabla^2/2m$ into an on-site energy $4t$ and a hopping $-t$, with $t=\hbar^2/2ma^2$. Hard walls leave $M$ sites across, so the width is $W=(M+1)a$. The strip has slices $j=1,\dots,N$, length $L=Na$, and ideal leads on both sides. With $H_j$ the real symmetric $M\times M$ Hamiltonian of slice $j$, including its potential, the Schrödinger equation is $(E-H_j)\psi_j+t\psi_{j+1}+t\psi_{j-1}=0$. Solving for $\psi_{j+1}$ gives

$$\psi_{j+1}=D_j\psi_j-\psi_{j-1},\quad D_j=\frac{H_j-E}{t},\quad T_j=\begin{pmatrix}D_j&-1\\ 1&0\end{pmatrix},$$

and $P_N=T_N\cdots T_1$ maps the pair $(\psi_1,\psi_0)$ to $(\psi_{N+1},\psi_N)$.

In a clean slice the orthonormal vectors $\chi_n(i)=\sqrt{2/(M+1)}\,\sin[n\pi i/(M+1)]$ vanish at the walls. The identity $\sin(\theta+\phi)+\sin(\theta-\phi)=2\sin\theta\cos\phi$ shows that they are eigenvectors of $H_j$ with eigenvalue $2t+\epsilon_n$, where $\epsilon_n=2t[1-\cos(n\pi/(M+1))]$. The trial solution $\psi_j=\chi_n\lambda^j$ requires

$$\lambda+\lambda^{-1}=d_n\equiv 2+\frac{\epsilon_n-E}{t}.$$

Energies are taken below all band tops, so $d_n>-2$. For $d_n<2$ the mode is open and $\lambda=e^{\pm ika}$. The retarded choice follows from $E\to E+i\eta$: then $\delta d=-i\eta/t=-2a\sin(ka)\,\delta k$, so $\operatorname{Im}k>0$ and $|\lambda|<1$ for the root with $\sin ka>0$. For $d_n>2$ the mode is closed and $\lambda_n=e^{-x_n}$, with $x_n=\kappa_na$ and, for a uniform potential $V$,

$$\cosh x_n=1+\frac{\epsilon_n+V-E}{2t}.$$

A wave leaving the strip is multiplied by $\lambda_n$ per slice. With $F=\sum_n\lambda_n\chi_n\chi_n^{T}$, outgoing solutions obey $\psi_0=F\psi_1$ and $\psi_{N+1}=F\psi_N$.

## What the product must deliver

Let the $M\times M$ blocks $\psi_j=G_{jN}$ be the retarded Green function with a unit source on slice $N$. For $j<N$ the homogeneous equation holds with $\psi_0=F\psi_1$. On slice $N$,

$$(E-H_N)\psi_N+t\psi_{N-1}+tF\psi_N=1.$$

The product continues the homogeneous solution to $\tilde\psi_{N+1}=D_N\psi_N-\psi_{N-1}$. The first two terms above equal $-t\tilde\psi_{N+1}$, so $-t(\tilde\psi_{N+1}-F\psi_N)=1$. Since the pair $(\tilde\psi_{N+1},\psi_N)$ is $P_N$ acting on $(\psi_1,F\psi_1)$,

$$G_{1N}=-\frac1t A^{-1},\qquad A=\begin{pmatrix}1&-F\end{pmatrix}P_N\begin{pmatrix}1\\F\end{pmatrix}.$$

For the transmission amplitude, send a wave in open mode $q$ from the right, equal to $\chi_q$ on slice $N$ and $\lambda_q^{-1}\chi_q$ on slice $N+1$. The rest is outgoing, so $\psi_{N+1}=\lambda_q^{-1}\chi_q+F(\psi_N-\chi_q)$. Inserting this in the homogeneous equation of slice $N$ leaves the same left side as above and a source $-t(\lambda_q^{-1}-\lambda_q)\chi_q=2it\sin(k_qa)\,\chi_q$. Hence $\psi_1=2it\sin(k_qa)\,G_{1N}\chi_q$. The velocity is $v=\hbar^{-1}dE/dk=2ta\sin(ka)/\hbar$, and flux normalization multiplies the projection on mode $p$ by $\sqrt{v_p/v_q}$:

$$s_{pq}=-i\sqrt{2\sin k_pa\;2\sin k_qa}\;\chi_p^TA^{-1}\chi_q .$$

The transmission is $\mathcal T=\sum_{pq}|s_{pq}|^2$, and the Landauer conductance with two spin directions is $(e^2/\pi\hbar)\mathcal T$, a velocity in Gaussian units.

For a uniform potential $V$ in the strip the modes decouple. Write $d_n+V/t=\mu+\mu^{-1}$ and $U_k=(\mu^{k+1}-\mu^{-k-1})/(\mu-\mu^{-1})$, which are Chebyshev polynomials with $U_{-1}=0$, $U_0=1$ and $U_{k+1}=(\mu+\mu^{-1})U_k-U_{k-1}$. This recurrence is the action of $T$ on a column, so by induction

$$T^N=\begin{pmatrix}U_N&-U_{N-1}\\U_{N-1}&-U_{N-2}\end{pmatrix},\qquad a_n=U_N-2\lambda_nU_{N-1}+\lambda_n^2U_{N-2},$$

where $a_n$ is the eigenvalue of $A$ in mode $n$. For $V=0$ there is a shorter way. The start $\psi_1=1$, $\psi_0=\lambda$ is the pure solution $\psi_j=\lambda^{1-j}$, so $a_n=\lambda^{-N}-\lambda\cdot\lambda^{1-N}=\lambda^{1-N}(\lambda^{-1}-\lambda)$. An open mode has $a_p=-2i\sin(k_pa)\lambda_p^{1-N}$, which gives $s_{pp}=\lambda_p^{N-1}$, of unit modulus. A closed mode has $a_n=2\sinh x_n\,e^{x_n(N-1)}$. The $\chi_n$ are orthonormal, so the $|a_n|$ are the singular values of $A$. The transmission lives in those of order one, while the largest is of order $e^{x_{\max}N}$.

## Where the digits go

Suppose $P_N$ is known exactly and only stored. Rounding to nearest gives $|\delta P_{ij}|\le u|P_{ij}|$, and therefore $\|\delta P\|_F\le u\|P\|_F$ in the Frobenius norm. This norm is unchanged by the rotation to modes. For a closed mode $U_k\simeq e^{x(k+1)}/2\sinh x$, up to relative terms $e^{-2xk}$, and the four entries contribute

$$\frac{e^{2xN}(e^{2x}+2+e^{-2x})}{4\sinh^2x}=e^{2xN}\coth^2x .$$

Open modes add terms of order one, so $\|P\|_F^2\simeq\sum_{\rm closed}\coth^2x_n\,e^{2x_nN}$. Each outer factor in $A$ has spectral norm at most $\sqrt2$, because $1+F^\dagger F$ has eigenvalues $1+|\lambda_n|^2\le2$. Thus $\|\delta A\|_F\le 2u\|P\|_F$. Differentiating $AA^{-1}=1$ gives $\delta A^{-1}=-A^{-1}\delta A\,A^{-1}$ to first order. In the clean strip $A^{-1}\chi_q=\chi_q/a_q$ with $|a_q|=2\sin k_qa$, so

$$|\delta s_{pq}|=\frac{|\chi_p^T\delta A\,\chi_q|}{\sqrt{2\sin k_pa\;2\sin k_qa}},\qquad \|\delta s\|_F\le\frac{u\,\|P\|_F}{\min_p\sin k_pa}.$$

This is a first-order upper bound. The true error shares its exponent because of the basis. On sites, $P_{ij}=\sum_n\chi_n(i)\chi_n(j)U^{(n)}$ in each block, and the fastest mode obeys $|\chi_M(i)|=\chi_1(i)\neq0$ on every site. At large $N$ every stored number is therefore dominated by the fastest mode; at smaller $N$ several fast modes contribute, and in some entries they partly cancel. The exact large terms cancel when projected on $\chi_p$, by orthogonality, but their rounding errors need not. If those errors are modelled as independent with relative size of order $u$, their variances add, and the projection has the size

$$u\,U_N^{(M)}\Big[\sum_{ij}\chi_p^2(i)\chi_M^2(i)\,\chi_M^2(j)\chi_p^2(j)\Big]^{1/2}=u\,U_N^{(M)}\sum_i\chi_p^2(i)\chi_M^2(i).$$

The sum has $M$ terms of order $(M+1)^{-2}$, so in this statistical model the fastest mode alone contributes to $C$ an amount of order $1/[(M+1)\,2\sin k_pa]$, the sine coming from $\delta s_{pq}$ above, times factors of order one. On refining the grid at fixed $W$ and $E$, $\sin k_pa$ falls roughly as $1/(M+1)$, so this contribution then stays about constant. It dominates only when $(x_M-x_{M-1})N\gg1$; at smaller $N$ the neighbouring modes contribute comparably, and the estimate does not fix how $C$ depends on $M$.

Rounding during the multiplication changes only $C$. Step $j$ adds an error $E_j$ of order $u\,e^{x_{\max}j}$, and $\delta P_N=\sum_jT^{N-j}E_j$. In mode $p$ the row $(1,-\lambda)$ satisfies $(1,-\lambda)T=(d-\lambda,-1)=\lambda^{-1}(1,-\lambda)$. For an open mode $|\lambda^{-1}|=1$, so each $E_j$ reaches $\chi_p^T\delta A\chi_q$ unamplified, and the geometric sum is at most $1/(1-e^{-x_{\max}})$ times its last term.

Now let a uniform barrier close every mode inside the strip while the leads stay open. With $\mu=e^{x}$ the leading part of $a_n$ is

$$\frac{e^{xN}(e^x-2\lambda+\lambda^2e^{-x})}{2\sinh x}=\frac{e^{x(N-1)}(e^x-\lambda)^2}{2\sinh x}.$$

The transmission is carried by the slowest mode, $s_{11}\propto1/a_1$, whose relative error is $\delta A_{11}/a_1\sim u\,e^{x_{\max}N}/e^{x_{\min}N}$. An error $E_j$ made during the multiplication now grows in mode 1 as $e^{x_{\min}(N-j)}$, so the sum over $j$ is geometric with ratio $e^{-(x_{\max}-x_{\min})}$ and again changes only $C$. This is the spread law, and solving $Cu\,e^{(x_{\max}-x_{\min})N}=\tau$ for $L=Na$ gives $L(\tau)$. Near $L^*$ first order no longer applies. The noise in $A$ is then comparable with $|a_p|$ and can make $A$ nearly singular, so the computed transmission may be far too large. Well beyond $L^*$ the noise exceeds $|a_p|$, the computed inverse is of the order of the inverse noise, and the computed amplitudes fall towards zero with relative error near one. The product then reports a conducting strip as an insulator.

Several consequences follow directly. With a single transverse mode ($M=1$) and a uniform potential the spread is zero; one open channel among several modes does not suffice. In the clean strip written in the mode basis, all off-diagonal entries are exact zeros and each number is rounded relative to its own mode. Both cases stay accurate until overflow at $N\simeq\ln(2^{1024})/x_{\max}$ in double precision. A potential that varies across the strip makes $D_j$ non-diagonal in modes, so an open-open entry of $P_N$ acquires terms that pass through closed modes and grow with them. The error then grows exponentially again, although a smooth or weak variation, which couples only feebly to the fastest modes, gives a much smaller prefactor in the mode basis and postpones the failure there; on sites such a variation leaves the failure length almost unchanged. Going from single ($u=2^{-24}$) to double precision ($u=2^{-53}$) gains $29\ln2/(x_{\max}-x_{\min})$ slices, which is $29\ln2/x_{\max}$ when a mode propagates, since $C$ cancels if it is the same in both. On refining the grid at fixed $W$ and $E$, $\epsilon_M\to4t$ and $E/t\to0$, so $\cosh x_{\max}\to3$ and $x_{\max}\to\ln(3+2\sqrt2)=1.7627$. Then $N^*=L^*/a\to20.84$ slices in double precision and $L^*$ shrinks in proportion to $a$. The fastest mode is a product of the grid, and a finer grid fails at a shorter physical length. With disorder the singular values of $P_N$ grow as $e^{\pm\gamma_nN}$ with Lyapunov exponents $\gamma_n$. Replacing $x_n$ by $\gamma_n$ is the natural extension; it is not derived here, and the weakly disordered example below is consistent with it but cannot distinguish $\gamma_n$ from the clean $x_n$.

## Why the recursion keeps them

The recursion carries the ratio of neighbouring slices, $\psi_j=R_j\psi_{j+1}$, for the solution that is outgoing on the left, so $R_0=F$. Inserting $\psi_{j-1}=R_{j-1}\psi_j$ in $D_j\psi_j-\psi_{j-1}=\psi_{j+1}$ gives

$$R_j=(D_j-R_{j-1})^{-1}.$$

The source equation on slice $N$ becomes $-t(D_N-R_{N-1}-F)\psi_N=1$, and $\psi_1=R_1\cdots R_{N-1}\psi_N$, so

$$G_{1N}=-\frac1t\,R_1\cdots R_{N-1}\,(D_N-R_{N-1}-F)^{-1}.$$

Dropping the right lead, which is the term $F$, shows that $g_j=-R_j/t$ is the surface Green function of the system cut after slice $j$. It also shows that $R_{j+1}\cdots R_N=-t\,G^{\rm cut}_{j+1,N}$ for the system cut after slice $N$.

This scheme builds $G_{1N}$ itself, with singular values $1/t|a_n|$. The slowest modes are now the largest, so rounding relative to the stored numbers is rounding relative to the wanted quantity. An error in $R_{j-1}$ is passed on as $\delta R_j=R_j\,\delta R_{j-1}R_j$, by the same derivative of an inverse. All $R_j$ are symmetric because $D_j$ and $F$ are, so the left product $R_N\cdots R_{j+1}$ is the transpose of the right one, and

$$\delta R_N=t^2\,G^{\rm cut}_{N,j+1}\,\delta R_j\,G^{\rm cut}_{j+1,N}.$$

At $E+i\eta$ the cut system with its left lead has a Hermitian Hamiltonian with real eigenvalues $E_\alpha$, and $|E+i\eta-E_\alpha|\ge\eta$. The resolvent and each of its blocks therefore have norm at most $1/\eta$. This gives $\|g_j\|\le1/\eta$ and an amplification of at most $(t/\eta)^2$ for any $N$.

At real energy the clean strip can be treated exactly to first order. $R_j=F$ is a fixed point, since $d_n-\lambda_n=\lambda_n^{-1}$. An error $\varepsilon_j$ made in the mode element $(m,n)$ at step $j$ appears in $R_{j+k}$ as $(\lambda_m\lambda_n)^k\varepsilon_j$. In the product $R_1\cdots R_{N-1}$ the factor $R_{j+k}$ stands between $\lambda_m^{j+k-1}$ and $\lambda_n^{N-1-j-k}$, so the total contribution is

$$\varepsilon_j\,\lambda_m^{j-1}\lambda_n^{N-1-j}\sum_{k=0}^{N-1-j}\lambda_m^{2k}.$$

For open $m$ the geometric sum is at most $2/|1-\lambda_m^2|=1/\sin k_ma$. The $N-1$ steps together give at most $N\varepsilon/\sin k_ma$, with $\varepsilon=\max_j|\varepsilon_j|$ a modest multiple of $u$. The error $\delta R_{N-1}$ entering the last inverse is at most $N\varepsilon$, and the $N$ multiplications add a term of the same order. The growth is at most linear in $N$, away from thresholds where $\sin k_ma\to0$.

Two limits are worked out here; a narrow resonance, at which the recursion loses about as many digits as the product, is a further one. The fastest-decaying element of $G_{1N}$ is of order $e^{-x_{\max}N}/t$ and sinks below the absolute noise $u/t$ at about the same $N^*$. It does not enter the transmission between open channels. The second limit is a near-bound state. Give slice 1 a uniform potential $V=-t/\lambda_3+\Delta$, with mode 3 closed. The element of $R_1$ in that mode is $1/(d_3+V/t-\lambda_3)=1/(\lambda_3^{-1}+V/t)=t/\Delta$, so $\|g_1\|=1/\Delta$. Entries of size $t/\Delta$ are stored on sites, and their rounding puts an error of order $u\,t/\Delta$ on the open channels. The bound state belongs to the cut system only. With only slice 1 modified, the source equations give the full clean result with $t(\lambda-\lambda^{-1})$ replaced by $t(\lambda-\lambda^{-1})-V$, which for mode 3 is $t\lambda_3-\Delta$ and is not small.

## Numbers for one strip

Take round model parameters $m=0.05\,m_e$, $a=5$ nm, $M=9$ ($W=50$ nm) and $E=20$ meV. Then $t=30.480$ meV. The thresholds begin $2.98$, $11.64$, $25.13$ meV and end at $\epsilon_9=118.94$ meV, so two channels are open, with $\sin ka=0.6931$ and $0.5054$. The conductance is $2\times6.9636\times10^{7}=1.3927\times10^{8}$ cm/s. For the fastest mode,

$$\cosh x_9=1+\frac{118.94-20}{2\times30.480}=2.6230,\qquad x_9=1.6190,\qquad\kappa_{\max}=0.3238\ \text{nm}^{-1}.$$

With $u=1.110\times10^{-16}$, $\ln(1/u)=36.737$ and $N^*=36.737/1.6190=22.7$ slices, or $L^*\approx113$ nm. For $\tau=10^{-2}$, $\ln(\tau/u)=32.132$, and $C=1$ gives $32.132/1.6190=19.85$ slices.

Errors below are $\|\delta s\|_F/\|s\|_F$ against the closed form $a_n$ unless stated otherwise. For the product they are root-mean-square values over 24 energies $E(1+10^{-4}k)$, $k=-12,\dots,11$, which sample different rounding patterns. The transmissions are at $E$ itself.

| $N$ | $\mathcal T$, product | error | $\mathcal T$, recursion | error |
|---|---|---|---|---|
| 10 | 2.0000000 | $2.8\times10^{-10}$ | 2.0000000 | $1.3\times10^{-15}$ |
| 15 | 2.0000006 | $6.7\times10^{-7}$ | 2.0000000 | $1.8\times10^{-15}$ |
| 20 | 2.0039 | $2.4\times10^{-3}$ | 2.0000000 | $2.7\times10^{-15}$ |
| 25 | 0.0245 | 1.1 | 2.0000000 | $3.5\times10^{-15}$ |
| 30 | 0.0000000 | 1.0 | 2.0000000 | $4.3\times10^{-15}$ |

At $N=20$ the product exceeds the number of open channels, and by $N=25$ it has collapsed. Dividing the error at $N=15$ by $u\,e^{15x_9}$ gives $C=0.17$. The single-mode estimate $1/(M+1)=0.1$ does not strictly apply, since $(x_9-x_8)N=0.0606\times15=0.9$ is not large. This postpones failure by $\ln(1/0.172)/1.619=1.1$ slices. Interpolating the logarithm of the error puts the crossing of $\tau$ at $20.85$ slices, or $104$ nm, one slice beyond $19.85$. In single precision $\ln(\tau/u)=12.030$ predicts $7.43$ slices and the crossing lies at $8.39$. The two crossings differ by $12.45$ slices, against $(36.737-16.636)/1.619=12.42$.

A straight-line fit of the logarithm of the error over $N=6$ to $18$ has slope $1.585$, which is 2% below $x_9$. The slope of $\ln\|P\|_F$ is a weighted mean of the $x_n$ and includes the neighbour $x_8=1.5584$, so a value below $x_9$ is expected. Fitting the closed form of $\|P\|_F$ over the same range gives $1.603$, which accounts for about half of the deficit; the rest is not explained here. To isolate storage, the product was formed in 60-digit arithmetic, rounded once to double precision, and processed further in 60 digits. The slope at the single energy $E$, with no averaging over rounding patterns, is then $1.633$. This is 1% above $x_9$ rather than below it, so this run confirms the exponent but is too coarse to resolve a deficit of 2%. At $N=15$, $\|P\|_F=4.126\times10^{10}$, so the bound on the absolute error $\|\delta s\|_F$ is $1.110\times10^{-16}\times4.126\times10^{10}/0.5054=9.06\times10^{-6}$, and the absolute error found is $3.4\times10^{-7}$. One rounding of the exact product already produces the exponential loss.

A barrier of $40$ meV separates the spread law from pure growth. Now $\cosh x_{\min}=1+(2.98+40-20)/60.96=1.377$, so $x_{\min}=0.8432$, while $x_{\max}=1.8566$ and the spread is $1.0135$. The spread law gives $32.132/1.0135=31.70$ slices and $x_{\max}$ alone would give $17.31$. The crossing lies at $33.05$, and the slope fitted over $N=10$ to $28$ is $1.002$. Here $N^*=36.2$ slices, or $181$ nm. The product for the slowest channel alone still has a relative error of only $1.9\times10^{-14}$ at $N=300$, as has the recursion on the full strip; both figures, like the next one, are at the single energy $E$ and include the rounding of the closed form used as reference. The clean strip in the mode basis has $8.0\times10^{-15}$ at $N=100$. On sites the clean product overflows at $440$ slices, against the estimate $438.4$, about twenty times later than its accuracy is lost.

For $a=2.5$ nm and $M=19$, $t=121.92$ meV and $x_{\max}=1.7288$, so $L^*=36.737\times2.5/1.7288=53$ nm. The crossing of $\tau$ is at $19.4$ slices ($48.5$ nm), against $18.6$ for $C=1$. The delay of $0.8$ slices corresponds to $C\approx e^{-0.8\times1.73}\approx0.25$, larger than on the coarse grid. Halving $a$ roughly halves $\sin k_pa$, which cancels the fall of $1/(M+1)$ to $0.05$, so the single-mode estimate hardly changes under this refinement; at these lengths the neighbouring modes, which lie closer to the fastest one on the finer grid, add to it.

For on-site disorder uniform in $\pm10$ meV, repeated QR orthogonalization over 5000 slices gives $\gamma_{\max}=1.618$ and $\gamma_{\min}\approx0.002$ per slice, the latter too small to matter here. The prediction is $19.9$ slices. The mean logarithmic error over 20 samples, taken relative to the recursion, crosses $\tau$ at $21.0$. Since $\gamma_{\max}$ differs from the clean $x_9=1.619$ by less than $0.1\%$, this shows that weak disorder leaves the failure length almost unchanged and does not test the dependence on $\gamma_n$. The recursion itself differs from a 60-digit product by $6\times10^{-16}$ for one sample with $N=40$. At that length the mode-basis product has a median relative error of $1.00$, and once in the whole run, at $N=40$, a stored $A$ was singular for double-precision elimination and had to be inverted in 60 digits.

In the clean strip the recursion error is $4.3\times10^{-14}$ at $N=200$ and $3.1\times10^{-13}$ at $N=2000$, where $Nu=2.2\times10^{-13}$; these figures include the rounding of the closed form used as reference. At $\eta=1$ meV a disordered sample of 300 slices has $\max_j\|g_j\|=0.052\ \text{meV}^{-1}$, far below the bound $1\ \text{meV}^{-1}$. At $N=30$ the fastest-mode element is $|tG|=e^{-29x_9}/2\sinh x_9=8.4\times10^{-22}$, buried under an absolute error of $1.2\times10^{-17}$. For the near-bound slice, $x_3=0.4074$ gives $V\simeq-30.480\,e^{0.4074}=-45.81$ meV. With $\Delta/t=10^{-8}$ one finds $t\|g_1\|=1.0\times10^{8}$, and at $N=20$ the relative error of the amplitudes rises to $2.8\times10^{-9}$, against the estimate $u\,t/\Delta=1.1\times10^{-8}$.
